# Cotangent coupling and its sign rule for Poisson's equation on triangles: test program

```python
"""
Result under test: for linear finite elements on triangles and uniform
isotropic permittivity, the coupling of an interior edge
    w = -integral grad(phi_i).grad(phi_j) dA = (cot alpha + cot beta)/2,
with alpha, beta the angles opposite the edge, and w >= 0 exactly when
alpha + beta <= pi.  phi_i is the hat function of node i.
Lengths are in nm, potentials in V; w is dimensionless in two dimensions.
Also tested: circumcentre form, empty-circle rule, edge flip, maximum
principle, refinement, permittivity contrast and anisotropy.
"""
import numpy as np
from scipy import constants as sc
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.spatial import Delaunay


def hats(nodes, tris):
    """Gradients of hat functions from their nodal conditions, and areas."""
    corners = nodes[tris]
    matrix = np.concatenate([np.ones((len(tris), 3, 1)), corners], axis=2)
    gradients = np.linalg.inv(matrix)[:, 1:, :]
    return gradients, 0.5 * np.abs(np.linalg.det(matrix))


def stiffness(nodes, tris, eps=None):
    """Stiffness from the defining integral; eps holds a tensor per triangle."""
    grad, area = hats(nodes, tris)
    if eps is None:
        eps = np.broadcast_to(np.eye(2), (len(tris), 2, 2))
    local = np.matmul(grad.transpose(0, 2, 1), np.matmul(eps, grad))
    local = local * area[:, None, None]
    rows = np.repeat(tris, 3, axis=1).ravel()
    cols = np.tile(tris, (1, 3)).ravel()
    size = len(nodes)
    return coo_matrix((local.ravel(), (rows, cols)), shape=(size, size)).tocsr()


def angle(p, q, apex):
    """Angle at apex opposite side pq, from the three side lengths."""
    a, b, c = (np.linalg.norm(v) for v in (p - apex, q - apex, p - q))
    return np.arccos((a * a + b * b - c * c) / (2 * a * b))


def cot(x):
    return np.cos(x) / np.sin(x)


def circumcentre(a, b, c):
    return np.linalg.solve(2 * np.array([b - a, c - a]),
                           np.array([b @ b - a @ a, c @ c - a @ a]))


def refine(nodes, tris, fixed, values):
    """Split every triangle into four similar ones."""
    n = len(nodes)
    edges = np.sort(np.concatenate([tris[:, [0, 1]], tris[:, [1, 2]],
                                    tris[:, [2, 0]]]), axis=1)
    key = edges[:, 0] * n + edges[:, 1]
    _, first, inverse, count = np.unique(
        key, return_index=True, return_inverse=True, return_counts=True)
    ends = edges[first]
    ab, bc, ca = n + inverse.reshape(3, -1)
    a, b, c = tris.T
    new_tris = np.concatenate([np.column_stack(t) for t in (
        (a, ab, ca), (b, bc, ab), (c, ca, bc), (ab, bc, ca))])
    return (np.concatenate([nodes, nodes[ends].mean(axis=1)]), new_tris,
            np.concatenate([fixed, count == 1]),
            np.concatenate([values, values[ends].mean(axis=1)]))


def solve(nodes, tris, fixed, values, source=0.0):
    """Solve -laplace(u) = source (V/nm^2) with fixed boundary values."""
    K = stiffness(nodes, tris)
    _, area = hats(nodes, tris)
    load = source * np.bincount(tris.ravel(), np.repeat(area / 3, 3),
                                minlength=len(nodes))
    free = np.flatnonzero(~fixed)
    held = np.flatnonzero(fixed)
    u = values.copy()
    rhs = load[free] - K[free][:, held] @ values[held]
    u[free] = spsolve(K[free][:, free].tocsc(), rhs)
    return u


# ---- random pairs of triangles sharing the edge between nodes 0 and 1 ----
# Odd cases have apexes close to the edge, so that both signs are common.
rng = np.random.default_rng(7)
pair = np.array([[0, 1, 2], [1, 0, 3]])
flipped_pair = np.array([[2, 3, 0], [3, 2, 1]])
n_cases, n_negative = 500, 0
for case in range(n_cases):
    turn = rng.uniform(0, 2 * np.pi)
    along = np.array([np.cos(turn), np.sin(turn)])
    normal = np.array([-along[1], along[0]])
    length = rng.uniform(0.5, 2.0)
    low, high, tallest = (0.0, 1.0, 0.6) if case % 2 else (-0.5, 1.5, 1.5)
    s, t = rng.uniform(low, high, 2)
    h, g = rng.uniform(0.1, tallest, 2)
    pts = length * np.array([0 * along, along, s * along + h * normal,
                             t * along - g * normal])
    alpha, beta = angle(pts[0], pts[1], pts[2]), angle(pts[0], pts[1], pts[3])
    w = -stiffness(pts, pair)[0, 1]
    assert np.isclose(w, (cot(alpha) + cot(beta)) / 2, rtol=1e-8, atol=1e-9)
    assert (w >= 0) == (alpha + beta <= np.pi)
    upper = circumcentre(pts[0], pts[1], pts[2])
    lower = circumcentre(pts[0], pts[1], pts[3])
    assert np.isclose((upper - lower) @ normal / length, w,
                      rtol=1e-8, atol=1e-9)
    inside = np.linalg.norm(pts[3] - upper) < np.linalg.norm(pts[0] - upper)
    assert inside == (w < 0)
    if w < 0:
        n_negative += 1
        diagonal = pts[3] - pts[2]
        sides = [diagonal[0] * (p - pts[2])[1] - diagonal[1] * (p - pts[2])[0]
                 for p in pts[:2]]
        assert sides[0] * sides[1] < 0
        assert -stiffness(pts, flipped_pair)[2, 3] > 0
        other = angle(pts[2], pts[3], pts[0]) + angle(pts[2], pts[3], pts[1])
        assert np.isclose(other, 2 * np.pi - alpha - beta, atol=1e-7)
    e1, e2 = rng.uniform(1, 20, 2)
    contrast = np.array([e1 * np.eye(2), e2 * np.eye(2)])
    assert np.isclose(-stiffness(pts, pair, contrast)[0, 1],
                      (e1 * cot(alpha) + e2 * cot(beta)) / 2,
                      rtol=1e-8, atol=1e-8)
    tensor = np.array([np.diag([e1, e2])] * 2)
    sq = pts / np.sqrt([e1, e2])
    expected = np.sqrt(e1 * e2) / 2 * (cot(angle(sq[0], sq[1], sq[2]))
                                       + cot(angle(sq[0], sq[1], sq[3])))
    assert np.isclose(-stiffness(pts, pair, tensor)[0, 1], expected,
                      rtol=1e-7, atol=1e-7)
assert 50 < n_negative < n_cases - 50
rectangle = np.array([[0., 0.], [3., 2.], [0., 2.], [3., 0.]])
assert abs(stiffness(rectangle, pair)[0, 1]) < 1e-12

# ---- maximum principle on a Delaunay mesh of a disc ----
phi = 2 * np.pi * np.arange(40) / 40
rim = np.column_stack([np.cos(phi), np.sin(phi)])
r, th = 0.93 * np.sqrt(rng.random(150)), 2 * np.pi * rng.random(150)
cloud = np.concatenate([rim, np.column_stack([r * np.cos(th), r * np.sin(th)])])
mesh = Delaunay(cloud).simplices.astype(np.int64)
on_rim = np.arange(len(cloud)) < 40
K_disc = stiffness(cloud, mesh).toarray()
free_rows = K_disc[40:].copy()
free_rows[np.arange(150), 40 + np.arange(150)] = 0
assert free_rows.max() < 1e-9
for _ in range(10):
    data = np.where(on_rim, rng.random(len(cloud)), 0.0)
    u = solve(cloud, mesh, on_rim, data)
    assert u[40:].min() >= data[:40].min() - 1e-10
    assert u[40:].max() <= data[:40].max() + 1e-10

# ---- worked patch: node 0 is free, nodes 1 to 5 are held ----
patch = np.array([[0., 0.], [40., 0.], [18., 6.], [-20., 8.],
                  [-20., -8.], [24., -8.]])
before = np.array([[0, 1, 2], [0, 2, 3], [0, 3, 4], [0, 4, 5], [0, 5, 1]])
after = np.array([[0, 5, 2], [1, 2, 5], [0, 2, 3], [0, 3, 4], [0, 4, 5]])
held = np.array([False, True, True, True, True, True])
volts = np.array([0., 1., 0., 0., 0., 0.])
K_before, K_after = stiffness(patch, before), stiffness(patch, after)
weights = -K_before.toarray()[0, 1:]
w_edge, w_flip = weights[0], -K_after[2, 5]
alpha, beta = angle(patch[0], patch[1], patch[2]), angle(patch[0], patch[1], patch[5])
gamma, delta = angle(patch[2], patch[5], patch[0]), angle(patch[2], patch[5], patch[1])
assert np.isclose(w_edge, (cot(alpha) + cot(beta)) / 2)
assert np.isclose(w_flip, (cot(gamma) + cot(delta)) / 2)
assert w_edge < 0 < w_flip and weights[1:].min() > 0
assert (-K_after.toarray()[0, 2:]).min() > 0
u_coarse = solve(patch, before, held, volts)
u_flip = solve(patch, after, held, volts)
assert np.isclose(u_coarse[0], weights @ volts[1:] / weights.sum())
assert u_coarse[0] < 0 and abs(u_flip[0]) < 1e-12

levels = 6
state = (patch, before, held, volts)
history = [u_coarse[0]]
for level in range(1, levels + 1):
    state = refine(*state)
    child = np.argmin(np.linalg.norm(state[0] - patch[1] / 2**level, axis=1))
    assert np.isclose(-stiffness(state[0], state[1])[0, child], w_edge)
    u_fine = solve(*state)
    history.append(u_fine[0])
other = (patch, after, held, volts)
for level in range(levels):
    other = refine(*other)
u_other = solve(*other)[0]
assert abs(u_other - history[-1]) < 2e-4   # discretisation error in V
assert 0 < history[-1] < 1

# ---- oxide interface: the angle sum alone does not fix the sign ----
eps_film, eps_oxide = 10.0, 3.9


def interface_coupling(film_deg, oxide_deg):
    f, o = np.radians([film_deg, oxide_deg])
    pts = np.array([[0., 0.], [10., 0.], [5., 5 / np.tan(f / 2)],
                    [5., -5 / np.tan(o / 2)]])
    tensors = np.array([eps_film * np.eye(2), eps_oxide * np.eye(2)])
    return -stiffness(pts, pair, tensors)[0, 1]


w_int_a, w_int_b = interface_coupling(110, 60), interface_coupling(75, 110)
assert w_int_a < 0 < w_int_b

# ---- sizes of neglected effects for the same patch ----
T_room, T_hot = 300.0, 400.0
mass, gap_to_fermi, barrier, breakdown = 0.3, 0.3, 1.0, 3.0
donors, traps = 1e17, 1e18                       # cm^-3
eps_abs = eps_film * sc.epsilon_0
aF_um = eps_abs * 1e12                           # F/m to aF/um
kT = sc.k * T_room / sc.e


def charge_shift(density_cm3):
    source = sc.e * density_cm3 * 1e6 / eps_abs * 1e-18
    return solve(state[0], state[1], state[2], 0 * state[3], source)[0]


def electrons(T):
    """Nondegenerate density in cm^-3 at the 1 V node."""
    Nc = 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
    return Nc * np.exp(-gap_to_fermi * sc.e / (sc.k * T)) * 1e-6


def max_field(nodes, tris, u):
    grad, _ = hats(nodes, tris)
    field = np.einsum('tak,tk->ta', grad, u[tris])
    return np.linalg.norm(field, axis=1).max() * 10   # V/nm to MV/cm


shift_d, shift_t = charge_shift(donors), charge_shift(traps)
corner_fields = []
for k in range(1, 6):
    left, right = k % 5 + 1, (k - 2) % 5 + 1
    tangents = np.array([patch[left] - patch[k], patch[right] - patch[k]])
    drops = np.array([volts[left] - volts[k], volts[right] - volts[k]])
    corner_fields.append(np.linalg.norm(np.linalg.solve(tangents, drops)) * 10)
F_corner = max(corner_fields)
F_SI = F_corner * 1e8
tunnel_exponent = (4 * np.sqrt(2 * mass * sc.m_e) * (barrier * sc.e)**1.5
                   / (3 * sc.hbar * sc.e * F_SI))
confinement = (sc.hbar * np.pi / 16e-9)**2 / (2 * mass * sc.m_e) / sc.e
crystal = np.array([np.diag([10.0, 12.0])] * len(before))
w_crystal = -stiffness(patch, before, crystal)[0, 1]
density_factor = np.exp((history[0] - history[-1]) / kT)

print(f"Random edge cases: {n_cases}, with negative coupling: {n_negative}")
for k, p in enumerate(patch):
    print(f"Node {k}: x = {p[0]:.0f} nm, y = {p[1]:.0f} nm, "
          + (f"held at {volts[k]:.0f} V" if held[k] else "free"))
print(f"Edge 0-1: angle at node 2 = {np.degrees(alpha):.2f} deg")
print(f"Edge 0-1: angle at node 5 = {np.degrees(beta):.2f} deg")
print(f"Edge 0-1: angle sum = {np.degrees(alpha + beta):.2f} deg")
print(f"Cotangents at nodes 2 and 5: {cot(alpha):.4f}, {cot(beta):.4f}")
for k, value in enumerate(weights, 1):
    print(f"Coupling w of edge 0-{k} = {value:.4f}")
print(f"Sum of couplings at node 0 = {weights.sum():.4f}")
print(f"Film relative permittivity (rough) = {eps_film:.1f}")
print(f"Edge 0-1 capacitance per width = {w_edge * aF_um:.1f} aF/um")
print(f"Flipped edge 2-5: angle sum = {np.degrees(gamma + delta):.2f} deg")
print(f"Flipped edge 2-5: coupling = {w_flip:.4f}")
print(f"Flipped edge capacitance per width = {w_flip * aF_um:.1f} aF/um")
print(f"Node 0 potential after flip, coarse = {abs(u_flip[0]) * 1e3:.2f} mV")
for level, value in enumerate(history):
    print(f"Node 0 potential, refinement {level} = {value * 1e3:.3f} mV")
print(f"Same, flipped mesh, refinement {levels} = {u_other * 1e3:.3f} mV")
print(f"Thermal voltage at {T_room:.0f} K = {kT * 1e3:.2f} mV")
print(f"False electron-density factor at node 0 = {density_factor:.2e}")
print(f"Oxide relative permittivity (rough) = {eps_oxide:.1f}")
print(f"Interface, film 110 + oxide 60 deg: eps-weighted w = {w_int_a:.3f}")
print(f"Interface, film 75 + oxide 110 deg: eps-weighted w = {w_int_b:.3f}")
print(f"Donor density (rough) = {donors:.0e} cm^-3")
print(f"Node 0 shift by donor charge = {shift_d * 1e3:.2f} mV")
print(f"Trap density, all charged (rough) = {traps:.0e} cm^-3")
print(f"Node 0 shift by trap charge, magnitude = {shift_t * 1e3:.2f} mV")
print(f"Effective mass (rough) = {mass:.1f} electron masses")
print(f"Band edge above Fermi level at node 1 = {gap_to_fermi:.1f} eV")
print(f"Electrons at node 1, {T_room:.0f} K = {electrons(T_room):.2e} cm^-3")
print(f"Electrons at node 1, {T_hot:.0f} K = {electrons(T_hot):.2e} cm^-3")
print(f"Band-edge occupation at 300 K = {1 / (np.exp(gap_to_fermi / kT) + 1):.2e}")
print(f"Largest field, coarse mesh = {max_field(patch, before, u_coarse):.2f} MV/cm")
print(f"Largest field, finest mesh = {max_field(state[0], state[1], u_fine):.2f} MV/cm")
print(f"Largest limiting field at a corner = {F_corner:.2f} MV/cm")
print(f"Breakdown field (rough) = {breakdown:.1f} MV/cm")
print(f"Tunnel barrier (rough) = {barrier:.1f} eV")
print(f"Tunnelling factor at corner field = {np.exp(-tunnel_exponent):.1e}")
print(f"Confinement energy, 16 nm well = {confinement * 1e3:.2f} meV")
print(f"Edge 0-1 eps-weighted w, isotropic eps 10 = {w_edge * eps_film:.2f}")
print(f"Edge 0-1 eps-weighted w, eps_x 10, eps_y 12 = {w_crystal:.2f}")
print("all tests passed")
```

Running it gives:

```
Random edge cases: 500, with negative coupling: 177
Node 0: x = 0 nm, y = 0 nm, free
Node 1: x = 40 nm, y = 0 nm, held at 1 V
Node 2: x = 18 nm, y = 6 nm, held at 0 V
Node 3: x = -20 nm, y = 8 nm, held at 0 V
Node 4: x = -20 nm, y = -8 nm, held at 0 V
Node 5: x = 24 nm, y = -8 nm, held at 0 V
Edge 0-1: angle at node 2 = 146.31 deg
Edge 0-1: angle at node 5 = 135.00 deg
Edge 0-1: angle sum = 281.31 deg
Cotangents at nodes 2 and 5: -1.5000, -1.0000
Coupling w of edge 0-1 = -1.2500
Coupling w of edge 0-2 = 3.3030
Coupling w of edge 0-3 = 1.4727
Coupling w of edge 0-4 = 1.7000
Coupling w of edge 0-5 = 2.2500
Sum of couplings at node 0 = 7.4758
Film relative permittivity (rough) = 10.0
Edge 0-1 capacitance per width = -110.7 aF/um
Flipped edge 2-5: angle sum = 78.69 deg
Flipped edge 2-5: coupling = 1.2255
Flipped edge capacitance per width = 108.5 aF/um
Node 0 potential after flip, coarse = 0.00 mV
Node 0 potential, refinement 0 = -167.207 mV
Node 0 potential, refinement 1 = -57.070 mV
Node 0 potential, refinement 2 = -12.800 mV
Node 0 potential, refinement 3 = -0.981 mV
Node 0 potential, refinement 4 = 1.157 mV
Node 0 potential, refinement 5 = 1.563 mV
Node 0 potential, refinement 6 = 1.654 mV
Same, flipped mesh, refinement 6 = 1.690 mV
Thermal voltage at 300 K = 25.85 mV
False electron-density factor at node 0 = 1.46e-03
Oxide relative permittivity (rough) = 3.9
Interface, film 110 + oxide 60 deg: eps-weighted w = -0.694
Interface, film 75 + oxide 110 deg: eps-weighted w = 0.630
Donor density (rough) = 1e+17 cm^-3
Node 0 shift by donor charge = 4.92 mV
Trap density, all charged (rough) = 1e+18 cm^-3
Node 0 shift by trap charge, magnitude = 49.17 mV
Effective mass (rough) = 0.3 electron masses
Band edge above Fermi level at node 1 = 0.3 eV
Electrons at node 1, 300 K = 3.76e+13 cm^-3
Electrons at node 1, 400 K = 1.05e+15 cm^-3
Band-edge occupation at 300 K = 9.12e-06
Largest field, coarse mesh = 0.73 MV/cm
Largest field, finest mesh = 0.97 MV/cm
Largest limiting field at a corner = 2.07 MV/cm
Breakdown field (rough) = 3.0 MV/cm
Tunnel barrier (rough) = 1.0 eV
Tunnelling factor at corner field = 1.4e-08
Confinement energy, 16 nm well = 4.90 meV
Edge 0-1 eps-weighted w, isotropic eps 10 = -12.50
Edge 0-1 eps-weighted w, eps_x 10, eps_y 12 = -15.35
all tests passed
```
